# Ground-subband confinement and the photoemission threshold at a silicon–oxide interface

## Problem

Conduction electrons are held against a (100) Si/SiO$_2$ interface by a uniform electric field of magnitude $F=0.5$ MV/cm in the silicon. Let $z$ be the depth in the silicon, with the oxide at $z<0$. Energies are measured from the silicon conduction-band edge at the interface. On the oxide side of the interface the conduction-band edge lies at $\Phi$, for which the rough value 3.1 eV may be used. The effective mass normal to the interface is $m=0.916\,m_0$, with $m_0$ the free-electron mass, and $e>0$ is the elementary charge. Image potentials are ignored until part (e).

The photoemission threshold is the least photon energy that can take an electron from its initial state to the top of the oxide barrier.

(a) Express the threshold of an electron at the bottom of the ground subband through $\Phi$ and the subband energy $E_0$. Compare it with that of a classical electron at rest at the interface.

(b) Treat the oxide as a hard wall for the bound state and derive $E_0$.

(c) Show that confinement lowers the threshold by about 0.11 eV. How does the lowering depend on field and mass?

(d) Find the mean depth of the electron, and the correction to $E_0$ from a finite oxide barrier with electron mass $m_{\rm ox}=0.5\,m_0$.

(e) Estimate the main effects left out, for an inversion layer at 300 K on p-type silicon with $5\times10^{17}$ acceptors per cm$^3$ and a band bending of 1.1 V. Take relative permittivities of 11.7 for silicon and 3.9 for the oxide, and 2.15 for the oxide at optical frequencies.

## Solution

### (a) Energy balance

The field pushes electrons towards the oxide, so their potential energy in the silicon rises with depth:
$$U(z)=eFz,\qquad z>0 .$$
If the interface carries no large charge, the field keeps its direction on entering the oxide. The force on an electron there still points away from the silicon, and the oxide band edge falls with distance from the interface:
$$U(z)=\Phi-eF_{\rm ox}|z|,\qquad z<0 .$$
The highest point of the barrier is therefore at the interface, at energy $\Phi$. An electron that has just enough energy to pass over it arrives there with no kinetic energy.

A classical electron at rest at $z=0^+$ has energy zero and needs a photon of energy $\Phi$. A quantum electron at the bottom of the ground subband has energy $E_0>0$, so energy conservation gives
$$h\nu_{\min}=\Phi-E_0 .\tag{1}$$
Confinement raises the initial state and leaves the barrier top where it was. With $\Phi$ and $F$ held fixed in the comparison, the threshold drops by $E_0$.

Equation (1) is a condition on energy. It does not say how strongly light drives the transition, or how many excited electrons reach the barrier before they scatter.

### (b) The ground level

On a (100) surface, two of the six silicon valleys have their long axis along the normal. For them the kinetic energy separates into a normal part with mass $m$ and an in-plane part with the transverse mass $m_t=0.19\,m_0$. At the subband bottom the in-plane part is zero, and the envelope function $\psi(z)$ obeys
$$-\frac{\hbar^2}{2m}\frac{d^2\psi}{dz^2}+eFz\,\psi=E\psi,\qquad \psi(0)=0,\qquad \psi\to0\ \text{ as } z\to\infty .$$

To remove the constants, measure depth from the classical turning point $z_t=E/(eF)$ in units of a length $l$:
$$s=\frac{z-z_t}{l},\qquad \frac{d^2}{dz^2}=\frac1{l^2}\frac{d^2}{ds^2},\qquad eFz-E=eFl\,s .$$
Inserting these and multiplying by $2ml^2/\hbar^2$ gives
$$\frac{d^2\psi}{ds^2}=\frac{2meFl^3}{\hbar^2}\,s\,\psi .$$
The coefficient becomes 1 if
$$l=\left(\frac{\hbar^2}{2meF}\right)^{1/3}.$$
The matching energy unit is $\varepsilon=eFl$. Its cube is $e^3F^3\,\hbar^2/(2meF)$, so
$$\varepsilon=\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3}.$$

What remains is Airy's equation, $\psi''=s\psi$. Of its two standard solutions, $\mathrm{Bi}(s)$ grows without limit at large $s$ and must be dropped, so $\psi\propto\mathrm{Ai}(s)$. The wall at $z=0$ corresponds to $s=-z_t/l=-E/\varepsilon$, and the boundary condition there is
$$\mathrm{Ai}(-E/\varepsilon)=0 .$$

The zeros of Ai are all negative. To see this, suppose there were a zero at $s_1\ge0$. Multiply Airy's equation by Ai and integrate from $s_1$ to infinity. Integration by parts, with vanishing boundary terms, gives
$$\int_{s_1}^{\infty}\left[(\mathrm{Ai}')^2+s\,\mathrm{Ai}^2\right]ds=0 ,$$
which is impossible because the integrand is not negative and does not vanish throughout. Write the zeros as $-a_1,-a_2,\dots$ in order of increasing distance from the origin. The levels are $a_n\varepsilon$, and the lowest is
$$E_0=a_1\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3},\qquad a_1=2.33811 .\tag{2}$$

### (c) The size of the lowering

Since 1 MV/cm is 0.1 V/nm, the force is $eF=0.05$ eV/nm. With $\hbar^2/2m_0=0.03810$ eV nm$^2$,
$$\frac{\hbar^2}{2m}=\frac{0.03810}{0.916}=0.04159\ \text{eV nm}^2 ,$$
$$\varepsilon=\left(0.04159\times0.05^2\right)^{1/3}\text{eV}=\left(1.040\times10^{-4}\right)^{1/3}\text{eV}=0.0470\ \text{eV} ,$$
$$E_0=2.338\times0.0470\ \text{eV}=0.110\ \text{eV} .$$
This is the stated lowering of about 0.11 eV. Diagonalizing the same hard-wall Hamiltonian on a grid, without use of Airy functions, also gives 0.1099 eV.

For $\Phi=3.10$ eV the threshold becomes
$$h\nu_{\min}=3.10-0.11=2.99\ \text{eV} ,$$
and the corresponding wavelength moves from 400 to 415 nm. The lowering is 3.5% of $\Phi$. Its value in electronvolts does not depend on $\Phi$ in the hard-wall model, so the uncertainty of the rough band offset does not enter it.

Equation (2) gives the scaling
$$E_0\propto F^{2/3}m^{-1/3} .$$
A small relative change of field produces two thirds of that relative change in $E_0$. Halving the field multiplies the lowering by $2^{-2/3}=0.63$ and leaves about 0.07 eV.

The mass matters because a lighter particle pays more kinetic energy for the same localization. The other four valleys have normal mass $0.19\,m_0$, and their lowest level is higher by the factor $(0.916/0.19)^{1/3}=1.69$, at 0.186 eV. The ground subband thus belongs to the two valleys with the heavy normal mass, which is why 0.916 is the right mass here.

As $F\to0$, $E_0$ tends to zero and the threshold returns to $\Phi$. The single-level picture fails before that limit at any finite temperature: once $\varepsilon$ is well below $k_BT$, many subbands are occupied. Here $\varepsilon=47$ meV and $k_BT=26$ meV at 300 K, so the well is quantized but not deep in the quantum regime.

### (d) Mean depth and finite barrier

**Mean depth.** Compress the normalized ground state by a factor $\lambda$:
$$\psi_\lambda(z)=\sqrt{\lambda}\,\psi(\lambda z) .$$
This function is still normalized and still vanishes at the wall. Two derivatives bring a factor $\lambda^2$ into the kinetic energy, while the mean depth is divided by $\lambda$. The energy is
$$E(\lambda)=\lambda^2\langle T\rangle+\lambda^{-1}eF\langle z\rangle .$$
The true ground state makes the energy stationary, so the derivative vanishes at $\lambda=1$:
$$2\langle T\rangle=eF\langle z\rangle .$$
Together with $E_0=\langle T\rangle+eF\langle z\rangle$ this gives
$$\langle T\rangle=\frac{E_0}{3},\qquad eF\langle z\rangle=\frac{2E_0}{3},\qquad \langle z\rangle=\frac{2E_0}{3eF}=\frac{2\times0.110}{3\times0.05}\ \text{nm}=1.47\ \text{nm} .$$

One third of the lowering, 0.037 eV, is kinetic energy. The other two thirds, 0.073 eV, is potential energy, which the electron has because its wave function extends to depths where $U>0$. Both parts count in equation (1), since the photon supplies only the difference of total energies.

**Finite barrier.** In the oxide the bound state decays as $e^{\kappa z}$ for $z<0$, with
$$\kappa=\frac{\sqrt{2m_{\rm ox}(\Phi-E_0)}}{\hbar}=\sqrt{\frac{0.5\times2.99}{0.03810}}\ \text{nm}^{-1}=6.26\ \text{nm}^{-1} .$$
The slope of the oxide band edge is neglected here. Over the decay length $1/\kappa=0.16$ nm, the oxide field of part (e) changes the barrier by 0.024 eV, which is small beside 3 eV.

Continuity of the envelope and of the particle current requires $\psi$ and $\psi'/(\text{mass})$ to be continuous. In the oxide $\psi'=\kappa\psi$, so on the silicon side
$$\frac{\psi'(0^+)}{m}=\frac{\kappa\,\psi(0)}{m_{\rm ox}}\quad\Longrightarrow\quad \frac{\psi(0)}{\psi'(0^+)}=\frac{m_{\rm ox}}{m\kappa}\equiv b=\frac{0.5}{0.916\times6.26}\ \text{nm}=0.087\ \text{nm} .$$

Continued as a straight line, the silicon wave function would reach zero at $z=-b$. The straight line is a good approximation because $\psi''=s\psi$ vanishes at a zero of $\psi$, and because $b$ is much smaller than $l=0.94$ nm. The electron therefore behaves as if the hard wall stood at $-b$. The linear potential extended to that point has its bottom at $-eFb$, and the level moves down with it:
$$\Delta E_0\simeq-eFb=-0.05\times0.087\ \text{eV}=-4.4\ \text{meV} .$$
Solving the matching condition with the full Airy function gives $-4.3$ meV. The threshold is then 2.994 eV instead of 2.990 eV.

The threshold can also be read from a spectrum, without equation (1). Take 15 nm of silicon with the linear potential, joined to 30 nm of oxide with a flat band edge at $\Phi$, and diagonalize the whole. The first state with more than half its weight in the oxide lies 2.9952 eV above the lowest level, against 2.9944 eV from matching. A difference of this size is expected from the finite oxide box, whose lowest state lies above the band edge by about
$$\frac{\hbar^2}{2m_{\rm ox}}\left(\frac{\pi}{30\ \text{nm}}\right)^2=0.8\ \text{meV} .$$

### (e) What the model leaves out

**Image potential in the oxide.** An electron at distance $x$ from the silicon, inside the oxide, polarizes the silicon and is attracted to it. For two dielectric half-spaces the image charge has the opposite sign and magnitude $\beta e$, with
$$\beta=\frac{\epsilon_{\rm Si}-\epsilon_{\rm opt}}{\epsilon_{\rm Si}+\epsilon_{\rm opt}} .$$
It sits at distance $2x$ from the electron, so the attractive force is $\beta e^2/[4\pi\epsilon_0\epsilon_{\rm opt}(2x)^2]$. Integrating the force from infinity gives the energy
$$-\frac{A}{x},\qquad A=\frac{\beta e^2}{16\pi\epsilon_0\epsilon_{\rm opt}} .$$
The optical permittivity is used on the assumption that the electron passes too quickly for the oxide lattice to respond.

The barrier is now $\Phi-A/x-eF_{\rm ox}x$. Setting its derivative to zero gives $A/x_m^2=eF_{\rm ox}$. At that point the two lowering terms are equal, so
$$x_m=\sqrt{\frac{A}{eF_{\rm ox}}},\qquad \Delta\Phi=2eF_{\rm ox}x_m=2\sqrt{A\,eF_{\rm ox}} .$$
Continuity of the electric displacement gives $F_{\rm ox}=(11.7/3.9)\times0.5=1.5$ MV/cm. The barrier top then lies at $x_m=0.88$ nm, and
$$\Delta\Phi=2\times0.15\times0.88\ \text{eV}=0.26\ \text{eV} .$$
This is more than twice the confinement shift. With both included, the threshold is $3.10-0.11-0.26=2.73$ eV. The choice of permittivity matters: if the oxide lattice responded fully, the static value 3.9 would give a lowering of 0.17 eV and a threshold of 2.82 eV. The 0.11 eV is thus the part due to confinement at fixed fields, and not the whole distance between the threshold and the band offset. At less than a nanometre from the interface a continuum image potential is itself a rough description.

**Tunnelling.** An electron excited to an energy $\delta$ below the barrier top can still tunnel through. For the triangular barrier without image lowering, the semiclassical transmission is $e^{-S}$ with
$$S=2\int_0^{\delta/eF_{\rm ox}}\frac{\sqrt{2m_{\rm ox}(\delta-eF_{\rm ox}x)}}{\hbar}\,dx=\frac{4\sqrt{2m_{\rm ox}}\,\delta^{3/2}}{3\hbar eF_{\rm ox}} .$$
Setting $S=1$ gives
$$\delta=\left(\frac34\right)^{2/3}\left(\frac{\hbar^2e^2F_{\rm ox}^2}{2m_{\rm ox}}\right)^{1/3}=0.10\ \text{eV} .$$
Image lowering rounds the top of the barrier and makes it wider at a given depth below the top. Integrating numerically over the barrier $\Phi-A/x-eF_{\rm ox}x$, the same condition $S=1$ gives only about 0.035 eV. The semiclassical formula is not accurate at so small an exponent, but it sets the scale: tunnelling blurs the onset by some hundredths of an electronvolt, which is not negligible beside the confinement shift. An attempt to extract the confinement shift from a measured yield would have to allow for this blurring.

**Shape of the well.** Gauss's law fixes the total sheet density of negative charge in the silicon:
$$N=\frac{\epsilon_0\epsilon_{\rm Si}F}{e}=3.23\times10^{12}\ \text{cm}^{-2} .$$
For acceptor density $N_A$ and band bending $\psi_s$ (in volts), the depletion layer holds
$$N_{\rm dep}=\sqrt{2\epsilon_0\epsilon_{\rm Si}N_A\psi_s/e}=2.67\times10^{12}\ \text{cm}^{-2} .$$
This leaves $5.7\times10^{11}$ cm$^{-2}$ for the electrons, about 18% of the total. Most field lines therefore end on acceptors far deeper than the electron layer, and the potential is nearly linear where the electrons are. A self-consistent Hartree calculation, with the surface field held at 0.5 MV/cm and all electrons in the ground subband, changes $E_0$ by $-4.2$ meV. The sign follows from the charge: acceptors and electrons weaken the field with depth, so the true potential lies below the straight line. The more of the field the electrons carry, as in stronger inversion or in accumulation, the more equation (2) with the surface field overestimates $E_0$. If they carried all of it here, the same Hartree calculation would give a shift of $-16$ meV.

**Other shifts of the level.** The oxide is less polarizable than silicon, so an electron in the silicon is repelled by its own image. To first order this raises $E_0$ by 14 meV. Exchange between the electrons lowers the level by about 6 meV, in an estimate that treats the layer as a sheet of zero thickness and ignores screening. Adding these to the penetration and Hartree shifts gives
$$-4.3-4.2+13.7-6.1=-0.9\ \text{meV} .$$
Allowing for the finite thickness of the layer changes the exchange term to about $-4.8$ meV, so the digits of this sum are not significant. The near cancellation belongs to these particular numbers and to rough estimates, and should not be relied on elsewhere. The largest single term is about 12% of $E_0$. Correlation, nonparabolic bands, interface roughness and a gradual transition from silicon to oxide have not been estimated.

**Temperature.** At zero temperature the electrons fill the ground subband to only 3.6 meV above its bottom. At 300 K, 77% of them are in the ground subband if the levels of the straight-line well are used. The charges in the silicon lower the higher levels more than the ground level, which reduces this share to about 71% in a Hartree calculation. The rest occupy higher levels, the nearest being at 0.186 eV (light normal mass) and 0.192 eV (heavy normal mass) in the straight-line well. By energy alone their thresholds are near 2.91 eV with these levels, and 2.92 to 2.93 eV with the Hartree levels, below that of the ground subband. The valleys with light normal mass, however, are centred at large in-plane momentum, so their electrons can be emitted near this energy only if scattering changes that momentum.

In-plane motion also matters. An electron with in-plane energy $K$ in a heavy-normal-mass valley needs $K$ less energy from the photon. If its in-plane momentum is conserved, it must keep the in-plane energy $K m_t/m_{\rm ox}$ in the oxide. The net reduction is
$$K\left(1-\frac{m_t}{m_{\rm ox}}\right)=K\left(1-\frac{0.19}{0.5}\right)=0.62\,K ,$$
which is about 16 meV for $K=k_BT$. The value $\Phi-E_0$ is therefore the threshold of one defined state, and by these estimates warm electrons in the heavy-normal-mass valleys have thresholds spread from this value downwards.

### The model beside a real device

The doping and surface field are in the range of a bulk silicon MOSFET in inversion, and the oxide field of 1.5 MV/cm is well below the breakdown field of good thermal oxide, roughly 10 MV/cm. The band offset, oxide mass and band bending are rough typical values. In equilibrium at 300 K, for a gap of about 1.12 eV and a valence-band effective density of states between $1.8\times10^{19}$ and $3.1\times10^{19}$ cm$^{-3}$, the stated field and doping correspond to a band bending about 0.02 to 0.04 V smaller than 1.1 V. If the voltage across the electron layer and the thermal edge of the depletion layer are also allowed for, the depletion charge is 3 to 4% smaller than the value in part (e). The electron density, a small difference of two large numbers, is then about 15 to 18% larger. Of the neglected effects estimated here, the image potential in the oxide moves the threshold most, from 2.99 to about 2.73 eV. It acts on the final state and would lower the threshold of a classical electron by the same amount, so the lowering measured from an electron at the band edge at the interface stays near 0.11 eV. That reference ignores the repulsive image in the silicon. A classical electron subject to it would come to rest about 0.55 nm deep, at about 0.055 eV, and the quantum level with the same image, about 0.123 eV, lies only about 0.07 eV higher. At such short distances the continuum image is itself a rough description. Valence electrons can also be emitted. At the interface they start roughly a band gap lower, so their threshold there is about 1.1 eV higher than that of electrons at the conduction-band edge. Deeper in the silicon the valence band edge rises together with $U(z)$, so valence electrons excited there need less photon energy by that amount, provided they reach the barrier without losing energy. The inputs and most of the computed values are collected in the numerical output.

## Computed values

```
Field in silicon: 0.50 MV/cm
Normal mass: 0.916 m0
hbar^2/(2 m0): 0.03810 eV nm^2
First Airy zero a1: 2.33811
Length scale l: 0.9405 nm
Energy scale: 0.04702 eV
Ground level E0, Airy formula: 0.1099 eV
Ground level E0, diagonalization: 0.1099 eV
Mean depth of the electron: 1.466 nm
Band offset Phi (rough input): 3.10 eV
Threshold Phi - E0: 2.990 eV
Wavelength at Phi: 399.9 nm
Wavelength at Phi - E0: 414.7 nm
Oxide mass (rough input): 0.50 m0
Effective wall shift b: 0.0871 nm
Change of E0 by penetration: -4.33 meV
Threshold, finite wall, matching: 2.9944 eV
Threshold, finite wall, spectrum: 2.9952 eV
Permittivities Si, SiO2, SiO2 optical: 11.7, 3.9, 2.15
Acceptor density (rough input): 5.0e+17 cm^-3
Band bending (rough input): 1.10 V
Total sheet density: 3.23e+12 cm^-2
Depletion sheet density: 2.67e+12 cm^-2
Electron sheet density: 5.66e+11 cm^-2
Change of E0 by screening, Hartree: -4.23 meV
Same, first order: -4.21 meV
Change of E0 by image in silicon: 13.7 meV
Change of E0 by exchange (estimate): -6.1 meV
Oxide field: 1.50 MV/cm
Image lowering of oxide barrier: 0.263 eV
Distance of barrier top from interface: 0.88 nm
Depth below top for 1/e tunnelling: 0.099 eV
Temperature: 300 K, kT = 25.9 meV
Fermi filling above E0 at 0 K: 3.57 meV
Second level, mass 0.916 valleys: 0.1922 eV
Lowest level, mass 0.19 valleys: 0.1857 eV
Share of electrons in ground subband: 77.2 %
```
